# Thermal Polarizability of a Two-Dimensional Subband from Zero-Temperature Responses

## A potential that varies slowly

Take a two-dimensional electron gas at zero temperature with a constant density of states $D$. If the band bottom is at zero energy, filling it to the chemical potential $\mu$ gives the density $n=D\mu$. Now add a weak potential energy $V$ that varies so slowly that each region behaves as a uniform gas. The local band bottom moves to $V$, while $\mu$ is the same everywhere. The local density becomes $D(\mu-V)$, and its change is $-DV$.

Define the static polarizability $\Pi$ as a positive quantity through

$$\delta n_{\mathbf q}=-\Pi(q)\,V_{\mathbf q},$$

where $V_{\mathbf q}$ is a Fourier component of the total potential energy felt by an electron. The example then gives $\Pi=D$, whatever the density. This cannot remain true at finite temperature. A dilute classical gas has $n\propto e^{\mu/kT}$, so the same argument gives $\Pi=\partial n/\partial\mu=n/kT$, which vanishes with the density. A thermal calculation must join these two results and also describe potentials that vary on the scale of the electron wavelength.

The model is one parabolic, isotropic subband with energy $\varepsilon_k=k^2/2m$ and total spin and valley degeneracy $g$. The electrons do not interact, except that $V$ may include their average electrostatic potential. The algebra uses atomic units, $\hbar=e=m_e=1$, in which $D=gm/2\pi$.

## Response at any temperature

In equilibrium the one-particle density matrix is $\rho=f(H)$, with

$$f(\varepsilon)=\frac{1}{e^{(\varepsilon-\mu)/kT}+1}.$$

Since $\rho$ is a function of $H$, the two commute. Write $H=H_0+V$ and $\rho=f(H_0)+\delta\rho$. To first order,

$$[H_0,\delta\rho]+[V,f(H_0)]=0.$$

Between plane waves $a$ and $b$ this reads

$$(\varepsilon_a-\varepsilon_b)\,\delta\rho_{ab}+V_{ab}(f_b-f_a)=0,
\qquad
\delta\rho_{ab}=V_{ab}\frac{f_a-f_b}{\varepsilon_a-\varepsilon_b}.$$

For $T>0$ the quotient tends smoothly to $f'(\varepsilon)$ when the energies meet. The component $V_{\mathbf q}$ connects $\mathbf k-\mathbf q/2$ to $\mathbf k+\mathbf q/2$. Summing over $\mathbf k$ and the $g$ species, and using the sign in the definition of $\Pi$, gives

$$\Pi(q)=g\int\frac{d^2k}{(2\pi)^2}\,
\frac{f(\varepsilon_-)-f(\varepsilon_+)}{\varepsilon_+-\varepsilon_-},
\qquad \varepsilon_\pm=\varepsilon_{\mathbf k\pm\mathbf q/2}.$$

Numerator and denominator have the same sign because $f$ decreases with energy, so $\Pi>0$.

The sign and size can be tested without this formula. Diagonalizing electrons in a cosine potential of amplitude $2\times10^{-4}$ eV at $q=0.4\ \mathrm{nm}^{-1}$, for the silicon film treated below, gives a density wave with $\Pi/D=0.65918$. The folded formula derived below from this expression gives 0.6592.

## The zero-temperature building block

Let the gas be filled to energy $E>0$ at $T=0$, so that $k_F^2=2mE$. Each occupation is a step $\Theta(E-\varepsilon)$. Separate the two terms in the numerator, excluding a narrow symmetric strip around the zero of the denominator. The separated integrals are then principal values. Shifting $\mathbf k$ by $\pm\mathbf q/2$, and reversing $\mathbf k$ in the second term, shows that the two are equal:

$$\Pi_0(q,E)=2g\,\mathrm P\!\int_{k<k_F}\frac{d^2k}{(2\pi)^2}
\frac{2m}{q^2+2kq\cos\theta}.$$

The angular integral has the form $\int_0^{2\pi}d\theta/(a+b\cos\theta)$, with $a=q^2$ and $b=2kq$. The substitution $t=\tan(\theta/2)$ turns it into

$$\mathrm P\!\int_{-\infty}^{\infty}\frac{2\,dt}{(a+b)+(a-b)t^2}.$$

If $a>b$, this is an ordinary arctangent integral equal to $2\pi/\sqrt{a^2-b^2}$. If $a<b$, set $c^2=(a+b)/(b-a)$. The integrand becomes $2/[(b-a)(c^2-t^2)]$, whose antiderivative is proportional to $\ln|(t+c)/(t-c)|$. That logarithm vanishes at both infinities, and its singular parts cancel across $t=\pm c$, so the principal value is zero.

Thus electrons with $k>q/2$ contribute nothing. With $K=\min(k_F,q/2)$,

$$\Pi_0=\frac{gm}{\pi^2}\,\frac{2\pi}{q}
\int_0^K\frac{k\,dk}{\sqrt{q^2-4k^2}}
=\frac{gm}{2\pi q}\left[q-\sqrt{q^2-4K^2}\right].$$

The last step uses the antiderivative $-\tfrac14\sqrt{q^2-4k^2}$. Define the corner energy $E_q=q^2/8m$, the energy at which $q=2k_F$. Since $4k_F^2/q^2=E/E_q$, the result is Stern's response:

$$\Pi_0(q,E)=
\begin{cases}
D\left[1-\sqrt{1-E/E_q}\right], & 0<E<E_q,\\
D, & E\ge E_q.
\end{cases}$$

For $E<0$ there are no electrons and $\Pi_0=0$.

## Maldague's integral

A Fermi function is a weighted sum of zero-temperature steps. Let

$$w(E)=-\frac{\partial f}{\partial E}
=\frac{1}{4kT\cosh^2[(E-\mu)/2kT]}.$$

Then

$$\int_{-\infty}^{\infty}dE\,w(E)\,\Theta(E-\varepsilon)
=\int_\varepsilon^\infty dE\,w(E)=f(\varepsilon).$$

The momentum integral for $\Pi$ is linear in the occupation, and the energies in its denominator do not depend on temperature. The same weights therefore combine the responses:

$$\Pi(q,T,\mu)=\int_0^\infty dE\,
\frac{\Pi_0(q,E)}{4kT\cosh^2[(E-\mu)/2kT]}.$$

Here $\mu$ is the chemical potential at temperature $T$. If the band itself changes with temperature or filling, the denominators change too, and $\Pi_0$ must then be computed for every $E$ with the band as it is at the actual $T$ and $\mu$.

The integrand has a square-root corner at $E_q$, which slows standard quadrature. Integration by parts moves the derivative onto $\Pi_0$:

$$\Pi=\left[-\Pi_0 f\right]_0^\infty+\int_0^\infty dE\,f(E)\frac{\partial\Pi_0}{\partial E}
=D\int_0^{E_q}\frac{f(E)\,dE}{2E_q\sqrt{1-E/E_q}}.$$

The boundary term vanishes because $\Pi_0=0$ at the bottom and $f=0$ at infinity. Now put $E=E_q(1-u^2)$. Then $dE=-2E_qu\,du$ and the square root equals $u$. The factors cancel, leaving

$$\Pi(q,T,\mu)=D\int_0^1du\,f\!\left(E_q(1-u^2)\right).$$

This folded form is an average of a smooth function over a finite interval.

Both forms were tested against direct momentum-plane sums at 77 K and 300 K, for $q=0.2$, 0.8 and $1.6\ \mathrm{nm}^{-1}$. The relative differences were below $10^{-7}$ for the energy integral and $10^{-8}$ for the folded form.

## The long-wavelength limit

At $q\to0$, $E_q\to0$ and the folded integral becomes $\Pi\to Df(0)$. The density gives an independent route to this limit:

$$n=D\int_0^\infty f(E)\,dE
=DkT\ln\!\left(1+e^{\mu/kT}\right).$$

Differentiating at fixed $T$,

$$\left(\frac{\partial n}{\partial\mu}\right)_T
=\frac{D}{1+e^{-\mu/kT}}=Df(0)=\Pi(q\to0).$$

The order of operations matters: the static response is found at nonzero $q$, and then $q$ is reduced. Electrons can then move between the hills and valleys of the potential. A strictly uniform potential applied to a gas with a fixed number of electrons would change no density.

In device work $n$ is usually the input. Inverting the density formula gives $e^{\mu/kT}=e^{n/DkT}-1$. Taking out the large exponential before the logarithm avoids overflow:

$$\mu=\frac nD+kT\ln\!\left(1-e^{-n/DkT}\right),
\qquad
\Pi(0)=D\left(1-e^{-n/DkT}\right).$$

For $n\ll DkT$ the last expression becomes $n/kT$; for $n\gg DkT$ it becomes $D$. The two results of the opening section are its limits.

The first correction in $q$ follows from $f(E)\approx f(0)+Ef'(0)$, valid for $E_q\ll kT$. Since $f'(0)=-f(0)[1-f(0)]/kT$ and $\int_0^1(1-u^2)du=2/3$,

$$\Pi(q)\approx Df(0)\left[1-\bigl(1-f(0)\bigr)\frac{q^2}{12mkT}\right].$$

In a degenerate gas $1-f(0)$ is exponentially small, which recovers Stern's flat response at small $q$.

## Large wavevectors and the rounded corner

When $E_q$ greatly exceeds both $\mu$ and $kT$, occupied energies are small compared with $E_q$. In the energy form, use $(1-E/E_q)^{-1/2}\approx1+E/2E_q$. With $\bar E$ the mean kinetic energy per electron,

$$\Pi\approx\frac{n}{2E_q}\left(1+\frac{\bar E}{2E_q}\right).$$

At fixed density the leading term does not depend on temperature. The correction grows as heating raises $\bar E$. Heating therefore lowers the response at small $q$ but raises it at large $q$, as long as $E_q$ stays far above $kT$.

Between these regimes lies Stern's corner. Set $E_q=\mu$, so that $q$ is twice the wavevector belonging to $\mu$, and let $kT\ll\mu$. The missing part of the folded integral is

$$1-\frac{\Pi}{D}=\int_0^1\frac{du}{e^{\mu u^2/kT}+1}
\approx\sqrt{\frac{kT}{\mu}}\int_0^\infty\frac{dt}{e^{t^2}+1}.$$

Replacing the upper limit by infinity costs an exponentially small amount. Expanding the integrand in powers of $e^{-t^2}$ and integrating the Gaussians gives

$$\frac{\Pi}{D}\approx1-\frac{\sqrt\pi}{2}\,\eta(1/2)\sqrt{\frac{kT}{\mu}},
\qquad
\eta(1/2)=\sum_{s=1}^{\infty}\frac{(-1)^{s-1}}{\sqrt s}=0.60490.$$

At $kT=\mu/20$ the formula and a momentum-plane sum both give 0.88013. The square root makes the corner sensitive to heat: even this low temperature removes 12% of the response there.

## Algorithm and quadrature error

Given $n$, $T$, $m$, $g$ and $q$:

1. Compute $D$, then $\mu$ from the overflow-safe formula.
2. Compute $E_q$ and place $N$ Gauss–Legendre nodes $u_i$, with weights $w_i$, on $[0,1]$.
3. Evaluate $\Pi=D\sum_i w_i f(E_q(1-u_i^2))$.
4. Compare the value at very small $q$ with a numerical density derivative.

The convergence rate follows from the poles of the Fermi function. The nearest pair is at $E=\mu\pm i\pi kT$, or

$$u_p^2=1-\frac{\mu\pm i\pi kT}{E_q}.$$

Map the interval to $[-1,1]$ through $x_p=2u_p-1$. The Gauss error then falls roughly as $\rho^{-2N}$, where $\rho=|x_p+\sqrt{x_p^2-1}|$ with the root chosen so that $\rho>1$.

For the silicon film at $q=1.2\ \mathrm{nm}^{-1}$ and 300 K, $E_q=0.07219$ eV and $\mu=0.02244$ eV. These give $\rho\approx3.1$. Four nodes should leave an error of order $10^{-4}$; the measured relative error is $2.2\times10^{-4}$. With 16 nodes the difference from a 1000-node sum is $4.5\times10^{-14}$ and no longer falls: what remains is rounding, mostly in the longer sum.

At 10 K the step is sharp and the poles lie close to the interval. For $0<\mu<E_q$, with $u_*=\sqrt{1-\mu/E_q}$ away from the ends,

$$\ln\rho\approx\frac{\pi kT}{2E_qu_*\sqrt{u_*(1-u_*)}}.$$

The example gives $\ln\rho\approx0.058$. The estimate $\rho^{-2N}$ is $6\times10^{-4}$ for 64 nodes, against a measured $2.3\times10^{-4}$. With 256 nodes the difference from the 1000-node sum is $7.8\times10^{-14}$, where the remaining quadrature error and rounding are of similar size. At fixed accuracy, $N$ grows as $1/T$ in this regime.

Errors in the input can be much larger. Differentiating $\ln f(0)$ with respect to $\mu$ gives

$$\frac{\delta\Pi(0)}{\Pi(0)}\approx\bigl(1-f(0)\bigr)\frac{\delta\mu}{kT}.$$

Suppose the zero-temperature Fermi energy, 0.03150 eV, is put into the thermal weight at 300 K. Then $\delta\mu=0.00906$ eV, and the linear estimate is $0.296\times0.00906/0.02585=10\%$. The full error is 9.6%. More quadrature nodes cannot remove it.

## A thin silicon channel

Consider a 3 nm (100) silicon film at 300 K with $n=0.05\ \mathrm{nm}^{-2}$, or $5\times10^{12}\ \mathrm{cm}^{-2}$. The lowest subband has an in-plane mass of about $0.19\,m_e$, two valleys and two spins, so $g=4$. Then $D=1.5874\ \mathrm{eV^{-1}nm^{-2}}$ and $kT=0.02585$ eV, and

$$\frac{n}{DkT}=1.218,\qquad f(0)=1-e^{-1.218}=0.704.$$

The long-wavelength polarizability is

$$\Pi(0)=1.5874\times0.7043=1.118\ \mathrm{eV^{-1}nm^{-2}},$$

or $0.01118\ \mathrm{eV^{-1}\,Å^{-2}}$. Differences of explicit occupation sums, with $\mu$ moved by $\pm0.002\,kT$, give $\partial n/\partial\mu=1.11799\ \mathrm{eV^{-1}nm^{-2}}$, the same as $Df(0)$ to the printed digits. The film is neither classical nor degenerate: its response is 30% below $D$.

At fixed density, $\Pi/D$ varies as follows.

| $q$ (nm⁻¹) | 300 K | 77 K | 0 K |
|---|---|---|---|
| 0.2 | 0.693 | 0.989 | 1.000 |
| 0.4 | 0.659 | 0.980 | 1.000 |
| 0.8 | 0.509 | 0.742 | 0.865 |
| 1.2 | 0.295 | 0.259 | 0.249 |
| 1.6 | 0.151 | 0.133 | 0.131 |

The zero-temperature corner is at $2k_F=0.793\ \mathrm{nm}^{-1}$. Just beyond it, at $q=0.8\ \mathrm{nm}^{-1}$, heating still lowers the response. By $1.2\ \mathrm{nm}^{-1}$ the order of the columns has reversed. This is the order given by the large-$q$ expansion, although at 300 K $E_q$ is only $2.8\,kT$ there and the expansion is not yet accurate. At $q=0.2\ \mathrm{nm}^{-1}$ the small-$q$ formula has coefficient $0.3823\ \mathrm{nm^2}$ and gives $0.7043(1-0.3823\times0.04)=0.6935$, close to the tabulated value.

### Effect on screening

Treat the electrons as a sheet between a high-k dielectric of permittivity 20 and a back oxide of 3.9, both rough values. The potential decays as $e^{-q|z|}$ on each side. Matching the jump in displacement to the sheet charge gives the interaction $v(q)=e^2/(2\epsilon_0\kappa q)$, with $\kappa=(20+3.9)/2=11.95$.

The total potential energy is the external part plus that of the induced density:

$$V=V_{\rm ext}+v\,\delta n=V_{\rm ext}-v\Pi V,
\qquad
V=\frac{V_{\rm ext}}{1+v\Pi}.$$

Hence $\epsilon(q)=1+v(q)\Pi(q)$. At $q=0.8\ \mathrm{nm}^{-1}$ the thermal response gives $\epsilon=1.76$. Using $\Pi(0)$ at 300 K instead gives 2.06, and using the zero-temperature response gives 2.30. For the same external charge, the squared screened potential is then 0.74 and 0.59 of its thermal value. In the Born approximation these are also the ratios of scattering probability at this momentum transfer. They are not mobility ratios, since mobility averages over many transfers.

### What a real film changes

The thickness, density and temperature lie in the regime of ultra-thin silicon channels under high-k gates; the parameters are rough typical values. Several neglected effects can be sized separately:

- **Higher subbands.** With infinitely high walls and a mean gate field of 0.39 MV/cm, the second subband lies 0.141 eV up and the valleys with anisotropic in-plane mass lie 0.177 eV up. At fixed $\mu$ they then add 3% to $\Pi(0)$. Real barriers are finite. The anisotropic valleys have the smaller mass across the film, so their states spread further into the dielectrics and their gap shrinks. Their occupation depends exponentially on this gap: a gap smaller by 0.06 eV raises it about tenfold at fixed $\mu$. These valleys make up about half of the 3%, so that shift alone brings the total to about 17%. The 3% is therefore not an estimate for a real film: effective-mass wells with barriers of 1.5 to 3.1 eV give roughly 15–35% at fixed $\mu$, depending on the barrier mass assumed. At fixed density the added states also lower $\mu$, which offsets part of the increase.
- **Band shape.** A rough non-parabolicity of $0.5\ \mathrm{eV^{-1}}$, with energy measured from the subband edge, adds 4.5% at fixed $\mu$. Any change of the edge mass by confinement is not included and can be of similar size.
- **Collisions.** Take a rough mobility of $200\ \mathrm{cm^2/Vs}$ and assume that the level lifetime equals the transport time $\tau$, as for isotropic scattering. The level half-width $\hbar/2\tau$ is then 0.015 eV. Lorentzian broadening of the band edge then lowers $\Pi(0)$ by 7% at fixed $\mu$. At fixed density the reduction is larger, because the states added below the edge also lower $\mu$, but its size depends on where the slowly decaying Lorentzian tail is cut off.
- **Film thickness.** Spreading the charge through the film reduces $v(q)$ to 0.68 of its sheet value at $q=0.8\ \mathrm{nm}^{-1}$, so $\epsilon$ falls from 1.76 to about $1+0.765\times0.684=1.52$. A metal gate 3 nm away barely changes this ratio at that $q$. The 0.68 assumes a field-free $\sin^2$ charge and a high-k dielectric in direct contact with the silicon. The gate field lowers it to about 0.67, while the 0.5–1 nm SiO$_2$ interlayer usual in such stacks raises it to about 0.74–0.76, or $\epsilon\approx1.57$–$1.58$.
- **Exchange.** To first order at fixed density, exchange changes $\partial\mu/\partial n$ by $-44\%$ with the bare sheet interaction and by $-14\%$ with a fixed static screening wavevector. The screened estimate raises $\partial n/\partial\mu$ by $1/(1-0.144)-1\approx17\%$. Both numbers use the sheet interaction; with the weaker interaction of the 3 nm film they become about $-36\%$ and $-12.5\%$, and the rise about 14%.

Exchange, collisions and the higher subbands, whose weight depends on the barriers, are therefore the main doubts about $\Pi(0)$ here. The two exchange estimates are indicators, not bounds, and correlation beyond this screening is absent. The quadrature fixes the model's value to many digits, but as a description of such a film $\Pi(0)$ is uncertain by at least the 10–20% scale of these effects. For screening at $q=0.8\ \mathrm{nm}^{-1}$, the finite thickness must also be included. The static response applies to fixed charges and roughness; scattering by dielectric phonons needs the response at the phonon frequency.

The numerical output below gives the remaining digits.

## Computed values

```
in-plane mass 0.19 m_e, across film 0.916 m_e, g = 4
density 0.05 nm^-2 = 5.0e+12 cm^-2
temperature 300 K, kT = 0.02585 eV
density of states D = 1.5874 eV^-1 nm^-2
n/(D kT) = 1.2184
zero-T Fermi energy 0.03150 eV, 2kF = 0.7927 nm^-1
chemical potential at 300 K = 0.02244 eV
f(0) = 0.70430
Pi(q->0) from D f(0) = 1.11799 eV^-1 nm^-2
dn/dmu from plane sums = 1.11799 eV^-1 nm^-2
Pi(q->0) converted = 0.011180 eV^-1 angstrom^-2
error if EF replaces mu in weight: 9.6 %
small-q coefficient: formula 0.3823 nm^2
small-q coefficient: plane sum 0.3823 nm^2
q (nm^-1), Eq (eV), Pi/D at 300 K, 77 K, 0 K
  0.2  0.00201  0.6934  0.9894  1.0000
  0.4  0.00802  0.6592  0.9797  1.0000
  0.8  0.03208  0.5092  0.7420  0.8649
  1.2  0.07219  0.2946  0.2586  0.2492
  1.6  0.12834  0.1511  0.1330  0.1313
q=0.4 nm^-1, cosine potential: Pi/D = 0.65918
eta(1/2) = 0.60490
corner, kT=mu/20: formula 0.88013, sum 0.88013
nodes, relative error at q=1.2 nm^-1 for 300 K, 10 K
  4  2.2e-04  3.0e-01
  16  4.5e-14  5.9e-02
  64  4.4e-14  2.3e-04
  256  4.5e-14  7.8e-14
permittivities: high-k 20.0, back 3.9, film 11.7
mean permittivity 11.95
screening wavevector at q->0 = 0.8465 nm^-1
dielectric function at q=0.8 nm^-1: 1.7649
  using Pi(0) at 300 K: 2.0581
  using zero-T Stern response: 2.2993
squared potential, Pi(0)/true: 0.7354
squared potential, zero-T/true: 0.5892
film 3.0 nm, mean gate field 0.387 MV/cm
gap to second subband 0.1409 eV
gap to other valleys 0.1768 eV
higher subbands add to Pi(0): 3.03 %
non-parabolicity 0.5 eV^-1 changes Pi(0): 4.47 %
mobility 200 cm2/Vs, half-width 0.01523 eV
broadening changes Pi(0) at fixed mu: -6.85 %
film/sheet interaction at q=0.8 nm^-1: 0.6837
  with metal gate at 3.0 nm: 0.6827
bare exchange changes dmu/dn: -43.6 %
screened exchange changes dmu/dn: -14.4 %
```
